# The Homogeneous Coercive Field of a Landau Double Well: a program that tests the result

```python
"""
Result under test: for the uniform Landau energy density
    f(P) = -a P^2/2 + b P^4/4 - E P,   a > 0, b > 0,
the occupied well disappears at the homogeneous coercive field
    E_c = 2 a^(3/2) / (3 sqrt(3 b)).
P: polarization (C/m^2), E: field inside the material (V/m),
P_s: zero-field polarization, U: zero-field well depth (J/m^3),
P_c: magnitude of P at which the occupied well loses stability.
Motion is overdamped: dP/dtau = -(df/dP)/a, with tau dimensionless.
"""
import numpy as np
import sympy as sp
from scipy.constants import e as elementary_charge
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

# Round model parameters
depth_meV = 20.0
volume_A3 = 64.0
P_s = 0.30

U = depth_meV * 1e-3 * elementary_charge / (volume_A3 * 1e-30)
a = 4 * U / P_s**2
b = 4 * U / P_s**4


def energy(P, E=0.0):
    return -a * P**2 / 2 + b * P**4 / 4 - E * P


def settle(E, start, duration=2000.0):
    """Final polarization after overdamped motion in a constant field."""
    sol = solve_ivp(lambda t, P: (E + a * P - b * P**3) / a,
                    (0.0, duration), [start], method="LSODA",
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y[0, -1]


def switching_threshold(direction):
    """Bisect for the field magnitude that reverses P; no formula used."""
    low, high = 0.0, a * P_s
    assert direction * settle(direction * high, -direction * P_s) > 0
    for _ in range(24):
        middle = (low + high) / 2
        if direction * settle(direction * middle, -direction * P_s) > 0:
            high = middle
        else:
            low = middle
    return direction * (low + high) / 2


def stationary_points(E):
    roots = np.roots([b, 0.0, -a, -E])
    return np.sort(roots[np.abs(roots.imag) < 1e-6 * P_s].real)


def curvature(P, E):
    h = 1e-3 * P_s
    return (energy(P + h, E) - 2 * energy(P, E) + energy(P - h, E)) / h**2


# Derived formulas
E_c = 2 * a**1.5 / (3 * np.sqrt(3 * b))
P_c = np.sqrt(a / (3 * b))

# Zero-field well found by minimizing the energy itself
well = minimize_scalar(energy, bounds=(0.0, 3 * P_s), method="bounded",
                       options={"xatol": 1e-10})
assert abs(well.x / P_s - 1) < 1e-6
assert abs(-well.fun / U - 1) < 1e-10

# Switching thresholds from motion in constant fields of either sign.
# Finite duration delays detection by a few parts per million.
E_up = switching_threshold(+1)
E_down = switching_threshold(-1)
assert abs(E_up / E_c - 1) < 1e-5
assert abs(E_down / E_c + 1) < 1e-5

# Steepest slope of the zero-field energy between well and centre
P_grid = np.linspace(-P_s, 0.0, 20001)
slope = np.gradient(energy(P_grid), P_grid)
steepest = slope.max()
P_steepest = P_grid[slope.argmax()]
assert abs(steepest / E_c - 1) < 1e-6
assert abs(P_steepest / P_c + 1) < 1e-3
ratio = steepest / (U / P_s)
assert abs(ratio - 8 / (3 * np.sqrt(3))) < 1e-5

# General law from merging roots of the equation of state
sa, sb, sE = sp.symbols("a b E", positive=True)
sP = sp.symbols("P")
disc = sp.discriminant(sb * sP**3 - sa * sP - sE, sP)
merging = sp.solve(disc, sE)
assert len(merging) == 1
law = 2 * sa**sp.Rational(3, 2) / (3 * sp.sqrt(3 * sb))
assert sp.simplify(merging[0] - law) == 0

# The well exists just below the coercive field and is gone just above
assert len(stationary_points(0.99 * E_c)) == 3
above = stationary_points(1.01 * E_c)
assert len(above) == 1 and above[0] > 0

# Half the coercive field: lower energy opposite, yet a barrier remains
E_half = E_c / 2
left, top, right = stationary_points(E_half)
assert curvature(left, E_half) > 0
assert curvature(top, E_half) < 0
assert curvature(right, E_half) > 0
assert energy(right, E_half) < energy(left, E_half)
barrier_half = energy(top, E_half) - energy(left, E_half)
assert barrier_half > 0
assert abs(settle(E_half, -P_s) - left) < 1e-6 * P_s

# Settled states on either side of the threshold, and the landing point
P_below = settle(0.99 * E_c, -P_s)
P_above = settle(1.01 * E_c, -P_s)
assert P_below < 0 < P_above
P_landing = settle(1.001 * E_c, -P_s)
assert abs(P_landing / (2 * P_c) - 1) < 1e-3

print(f"Well depth per cell: {depth_meV:.1f} meV")
print(f"Cell volume: {volume_A3:.1f} cubic angstrom")
print(f"Zero-field polarization P_s: {P_s:.4f} C/m^2")
print(f"Well depth U: {U:.4e} J/m^3")
print(f"Coefficient a: {a:.4e} J m/C^2")
print(f"Coefficient b: {b:.4e} J m^5/C^4")
print(f"Stability limit P_c: {P_c:.4f} C/m^2")
print(f"Coercive field E_c, formula: {E_c:.4e} V/m")
print(f"Coercive field E_c, formula: {E_c * 1e-8:.3f} MV/cm")
print(f"Upward threshold from motion: {E_up:.4e} V/m")
print(f"Downward threshold from motion: {E_down:.4e} V/m")
print(f"Steepest slope of energy curve: {steepest:.4e} V/m")
print(f"Average slope U/P_s: {U / P_s:.4e} V/m")
print(f"Steepest over average slope: {ratio:.4f} (no unit)")
print(f"Landing polarization 2 P_c: {2 * P_c:.4f} C/m^2")
print(f"Half coercive field: {E_half:.4e} V/m")
print(f"Metastable P at E_c/2: {left:.4f} C/m^2")
print(f"Barrier-top P at E_c/2: {top:.4f} C/m^2")
print(f"Stable P at E_c/2: {right:.4f} C/m^2")
print(f"Barrier left at E_c/2: {barrier_half:.4e} J/m^3")
print(f"Barrier at E_c/2 over U: {barrier_half / U:.4f} (no unit)")
print(f"Settled P at 0.99 E_c: {P_below:.4f} C/m^2")
print(f"Settled P at 1.01 E_c: {P_above:.4f} C/m^2")
print("no test failed")
```

It prints:

```
Well depth per cell: 20.0 meV
Cell volume: 64.0 cubic angstrom
Zero-field polarization P_s: 0.3000 C/m^2
Well depth U: 5.0068e+07 J/m^3
Coefficient a: 2.2252e+09 J m/C^2
Coefficient b: 2.4725e+10 J m^5/C^4
Stability limit P_c: 0.1732 C/m^2
Coercive field E_c, formula: 2.5695e+08 V/m
Coercive field E_c, formula: 2.569 MV/cm
Upward threshold from motion: 2.5695e+08 V/m
Downward threshold from motion: -2.5695e+08 V/m
Steepest slope of energy curve: 2.5695e+08 V/m
Average slope U/P_s: 1.6689e+08 V/m
Steepest over average slope: 1.5396 (no unit)
Landing polarization 2 P_c: 0.3464 C/m^2
Half coercive field: 1.2847e+08 V/m
Metastable P at E_c/2: -0.2654 C/m^2
Barrier-top P at E_c/2: -0.0602 C/m^2
Stable P at E_c/2: 0.3255 C/m^2
Barrier left at E_c/2: 1.7388e+07 J/m^3
Barrier at E_c/2 over U: 0.3473 (no unit)
Settled P at 0.99 E_c: -0.1872 C/m^2
Settled P at 1.01 E_c: 0.3468 C/m^2
no test failed
```
